Addressable pupil positions of a tilting micromirror

Result

A mirror of width a that tilts through −α ≤ θ ≤ +α can address N = floor(M) + 1 resolved positions along one pupil axis, where

M = 4αa/λ.

Since M < N ≤ M + 1, the count is M to within one position. The smallest case, two positions, shows where M comes from.

Premises and conventions

- The mirror is flat and uniformly lit by a collimated, coherent beam of wavelength λ, at normal incidence when θ = 0.
- Angles are in radians and small: sin 2θ is replaced by 2θ, and the projected mirror width by a.
- A lens of focal length f passes the whole beam. The pupil is its back focal plane, with coordinate X = f × (beam angle).
- sinc(u) = sin(πu)/(πu), with sinc(0) = 1.
- Positions count as resolved if the amplitude of each spot is zero at the centres of all the others.

One spot

A tilt θ turns the reflected beam by 2θ. Summing the field over the mirror gives the pupil amplitude, scaled to 1 at its peak and apart from a phase factor:

A(X) = (1/a) ∫ exp[2πi(2θ − X/f)x/λ] dx, from x = −a/2 to a/2
     = sinc[a(2θ − X/f)/λ].

The spot is centred at X = 2θf, and its first zeros lie λf/a to either side.

Smallest model: two tilts

Let the mirror use the tilts +α and −α alone. The spot centres are +2αf and −2αf. The amplitude of the first spot at the centre of the second is

s = sinc(4αa/λ) = sinc(M).

The focal length has cancelled, because it scales the separation and the spot width alike. The first zero of s is at M = 1, so the smallest tilt limit that gives two resolved positions is

α₁ = λ/(4a).

Numbers for a model ArF illuminator with a = 1 mm and an assumed wavelength of 193 nm:

- α₁ = 48.2 µrad, which gives s = 0: two resolved positions.
- Half that tilt limit gives M = 1/2 and s = 0.637: the two spots are not resolved.

From two positions to N

By the same formula, two tilts that differ by Δθ are resolved when 2aΔθ/λ is a nonzero integer. Neighbouring tilts therefore differ by at least λ/(2a). The full tilt range 2α has room for at most

2α / (λ/(2a)) = M

such steps. The tilts θⱼ = −α + jλ/(2a), with j = 0, 1, …, floor(M), reach this limit, and all their pairs are resolved. Counting both ends gives N = floor(M) + 1.

Comparison with N ≈ 4αa/λ

Tilt limit | M | N
α₁ | 1 | 2
2α₁ | 2 | 3
±2° | 723.45 | 724

M counts steps, and N counts positions. At α₁, N is twice M. At ±2° the difference N − M is 0.076 % of M, so 4αa/λ serves as the position count there.

Check in the pupil

With an assumed focal length of 500 mm, the spot centres span 4αf = 69.8 mm, and the resolved spacing is λf/a = 0.0965 mm. Their ratio is M = 723.45. Doubling f doubles both lengths and leaves N unchanged.